# Effective masses and effective density of states of electrons in silicon: verification in Python

```python
# Result under test: six equivalent ellipsoidal valleys (silicon) with masses
# m_l (along the valley axis) and m_t (two transverse directions) have
#   density-of-states mass  m_d = 6^(2/3) (m_l m_t^2)^(1/3)
#   conductivity mass       m_c = 3 / (1/m_l + 2/m_t)
#   effective density       N_c = 2 (m_d kB T / (2 pi hbar^2))^(3/2)
# Masses are in units of the electron mass; all else is SI until printed.
# E is measured from the band edge E_c, mu is the chemical potential,
# eta = (mu - E_c)/(kB T), and densities include both spins.
import numpy as np
from scipy.constants import hbar, m_e, k as kB, e as q
from scipy.integrate import quad

m_l, m_t, T = 0.92, 0.19, 300.0
kT = kB * T

# Derived formulas
m_one = (m_l * m_t**2) ** (1 / 3)
m_d = 6 ** (2 / 3) * m_one
m_c = 3 / (1 / m_l + 2 / m_t)


def effective_density(mass):
    return 2 * (mass * m_e * kT / (2 * np.pi * hbar**2)) ** 1.5


def dos(E):
    return (2 * m_d * m_e / hbar**2) ** 1.5 * np.sqrt(E) / (2 * np.pi**2)


N_c = effective_density(m_d)

# The six valleys: masses along x, y, z; two valleys on each axis
valleys = []
for axis in range(3):
    masses = np.full(3, m_t)
    masses[axis] = m_l
    valleys += [masses, masses]


def kinetic(kx, ky, kz, masses):
    return hbar**2 / (2 * m_e) * (
        kx**2 / masses[0] + ky**2 / masses[1] + kz**2 / masses[2])


# Test 1: count allowed wave vectors of a periodic cube of side L
L = 300e-9
E_low, E_high = 0.05 * q, 0.10 * q
integers = np.arange(-80, 81)
rng = np.random.default_rng(1)
count = 0
for masses in valleys:
    # a valley minimum need not coincide with an allowed wave vector
    axes = [2 * np.pi / L * (integers + shift) for shift in rng.random(3)]
    E = kinetic(axes[0][:, None, None], axes[1][None, :, None],
                axes[2][None, None, :], masses)
    count += int(np.count_nonzero((E > E_low) & (E <= E_high)))
counted = 2 * count / L**3
integrated = quad(lambda x: dos(x * q) * q, E_low / q, E_high / q)[0]
# tolerance: irregularity of lattice points near the ellipsoid surfaces
assert abs(counted / integrated - 1) < 3e-3


# Direct sums over k-space on one unscaled cubic grid
def k_space_sums(eta, valley_list, fermi=True):
    """Return density and the sums of v_i^2 (-df/dE) for i = x, y, z."""
    step = 0.5 * np.sqrt(m_t * m_e * kT) / hbar
    half = int(np.ceil(15 * np.sqrt(m_l / m_t)))
    points = step * np.arange(-half, half + 1)
    k = (points[:, None, None], points[None, :, None], points[None, None, :])
    weight = 2 * step**3 / (2 * np.pi) ** 3
    density, response = 0.0, np.zeros(3)
    for masses in valley_list:
        x = kinetic(*k, masses) / kT - eta
        if fermi:
            f = 1 / (np.exp(x) + 1)
            slope = f * (1 - f) / kT
        else:
            f = np.exp(-x)
            slope = f / kT
        density += weight * f.sum()
        for i in range(3):
            v = hbar * k[i] / (masses[i] * m_e)
            response[i] += weight * (v**2 * slope).sum()
    return density, response


# Test 2: effective density of states from the Boltzmann sum
N_c_sum, _ = k_space_sums(0.0, valleys, fermi=False)
assert abs(N_c_sum / N_c - 1) < 1e-6

# Test 3: conductivity mass from linear response, Fermi-Dirac occupation
n_3, response = k_space_sums(-3.0, valleys)
mass_axes = n_3 / response / m_e
assert np.allclose(mass_axes, m_c, rtol=1e-6)

# Test 4: only the z pair occupied gives an anisotropic response
n_pair, response_pair = k_space_sums(-3.0, valleys[4:])
mass_pair = n_pair / response_pair / m_e
assert np.allclose(mass_pair, [m_t, m_t, m_l], rtol=1e-6)

# Test 5: first Fermi-Dirac correction to the Boltzmann density
deficit_3 = 1 - n_3 / (N_c * np.exp(-3.0))
first_order_3 = np.exp(-3.0) / 2**1.5
# tolerance: the next term of the series is about 3 percent of the first
assert abs(deficit_3 / first_order_3 - 1) < 0.04

# Worked example: chosen electron density and relaxation time.
# This tau is typical of lightly doped silicon; 1e17 donors per cm^3 would
# shorten it, so the mobility below is not that of silicon doped to n_chosen.
n_chosen = 1e17 * 1e6
tau = 0.2e-12
distance = kT * np.log(N_c / n_chosen)
n_exact, _ = k_space_sums(-distance / kT, valleys)
deficit_n = 1 - n_exact / n_chosen
first_order_n = n_chosen / N_c / 2**1.5
assert abs(deficit_n / first_order_n - 1) < 0.01
mobility = q * tau / (m_c * m_e)
N_c_wrong = effective_density(m_c)

print(f"longitudinal mass m_l = {m_l:.2f} m_e")
print(f"transverse mass m_t = {m_t:.2f} m_e")
print(f"temperature = {T:.0f} K")
print(f"thermal energy kB T = {kT / q * 1e3:.3f} meV")
print(f"product m_l m_t^2 = {m_l * m_t**2:.6f} m_e^3")
print(f"one-valley density-of-states mass = {m_one:.4f} m_e")
print(f"valley factor 6^(2/3) = {6 ** (2 / 3):.4f}")
print(f"six-valley density-of-states mass m_d = {m_d:.4f} m_e")
print(f"1/m_l = {1 / m_l:.4f} 1/m_e")
print(f"2/m_t = {2 / m_t:.4f} 1/m_e")
print(f"conductivity mass m_c = {m_c:.4f} m_e")
print(f"N_c for mass m_e = {effective_density(1.0) / 1e6:.4e} cm^-3")
print(f"factor (m_d/m_e)^(3/2) = {m_d**1.5:.4f}")
print(f"N_c, six valleys = {N_c / 1e6:.4e} cm^-3")
print(f"N_c, six valleys = {N_c:.4e} m^-3")
print(f"N_c, one valley = {effective_density(m_one) / 1e6:.4e} cm^-3")
print(f"N_c if m_c is wrongly used = {N_c_wrong / 1e6:.4e} cm^-3")
print(f"correct N_c / wrong N_c = {N_c / N_c_wrong:.3f}")
print(f"count test: side of crystal = {L * 1e9:.0f} nm")
print(f"count test: energies = {E_low / q:.2f} to {E_high / q:.2f} eV")
print(f"count test: wave vectors found = {count}")
print(f"count test: states per volume, counted = {counted / 1e6:.4e} cm^-3")
print(f"count test: integral of g(E) = {integrated / 1e6:.4e} cm^-3")
print(f"N_c from k-space sum = {N_c_sum / 1e6:.4e} cm^-3")
for name, value in zip("xyz", mass_axes):
    print(f"response mass along {name}, six valleys = {value:.4f} m_e")
for name, value in zip("xyz", mass_pair):
    print(f"response mass along {name}, z pair only = {value:.4f} m_e")
print(f"Fermi-Dirac deficit at E_c-mu = 3 kB T: {100 * deficit_3:.3f} %")
print(f"first-order deficit at 3 kB T: {100 * first_order_3:.3f} %")
print(f"chosen electron density = {n_chosen / 1e6:.1e} cm^-3")
print(f"ratio N_c/n = {N_c / n_chosen:.2f}")
print(f"(E_c-mu)/(kB T) = {distance / kT:.4f}")
print(f"E_c-mu = {distance / q:.4f} eV")
print(f"Fermi-Dirac deficit at this density = {100 * deficit_n:.3f} %")
print(f"chosen relaxation time = {tau * 1e12:.1f} ps")
print(f"mobility = {mobility * 1e4:.1f} cm^2/(V s)")
print("OK")
```

Printed output:

```
longitudinal mass m_l = 0.92 m_e
transverse mass m_t = 0.19 m_e
temperature = 300 K
thermal energy kB T = 25.852 meV
product m_l m_t^2 = 0.033212 m_e^3
one-valley density-of-states mass = 0.3214 m_e
valley factor 6^(2/3) = 3.3019
six-valley density-of-states mass m_d = 1.0614 m_e
1/m_l = 1.0870 1/m_e
2/m_t = 10.5263 1/m_e
conductivity mass m_c = 0.2583 m_e
N_c for mass m_e = 2.5094e+19 cm^-3
factor (m_d/m_e)^(3/2) = 1.0934
N_c, six valleys = 2.7439e+19 cm^-3
N_c, six valleys = 2.7439e+25 m^-3
N_c, one valley = 4.5732e+18 cm^-3
N_c if m_c is wrongly used = 3.2947e+18 cm^-3
correct N_c / wrong N_c = 8.328
count test: side of crystal = 300 nm
count test: energies = 0.05 to 0.10 eV
count test: wave vectors found = 1370422
count test: states per volume, counted = 1.0151e+20 cm^-3
count test: integral of g(E) = 1.0151e+20 cm^-3
N_c from k-space sum = 2.7439e+19 cm^-3
response mass along x, six valleys = 0.2583 m_e
response mass along y, six valleys = 0.2583 m_e
response mass along z, six valleys = 0.2583 m_e
response mass along x, z pair only = 0.1900 m_e
response mass along y, z pair only = 0.1900 m_e
response mass along z, z pair only = 0.9200 m_e
Fermi-Dirac deficit at E_c-mu = 3 kB T: 1.714 %
first-order deficit at 3 kB T: 1.760 %
chosen electron density = 1.0e+17 cm^-3
ratio N_c/n = 274.39
(E_c-mu)/(kB T) = 5.6146
E_c-mu = 0.1451 eV
Fermi-Dirac deficit at this density = 0.129 %
chosen relaxation time = 0.2 ps
mobility = 1361.7 cm^2/(V s)
OK
```
